**Surface ripple from a periodic flux on a half-space**

The program tests the surface ripple $A=(F/kq)\,\operatorname{erf}(q\sqrt{Dt})$, where $F$ is the flux modulation, $k$ the conductivity, $q$ the pattern wavenumber, $D$ the diffusivity and $t$ the heating time. It asserts that the full temperature field agrees with a two-dimensional heat-flow calculation to within 0.5% of the surface ripple; the largest difference found is 0.14%. Symbolic differentiation, evaluated at sample points, confirms the heat equation and the surface flux condition. Quadrature over heat pulses confirms the error function and its coarse and fine limits. For a 1 ms flash on hot silicon with 10% flux modulation, the ripple grows from 0.64 K at a 10 µm period to 48 K at 10 mm, with a crossover near 756 µm. The output also sizes the effects of temperature-dependent conductivity, absorption depth, pulse shape, radiation and wafer thickness. Under the mean flux, an oxide layer beneath an absorbing film can add a 15 K step between film and silicon. The 10% flux modulation changes this step along the surface by an amplitude of at most about 1.5 K, less if heat spreads sideways in the film.

## Verification by program

```python
"""
Result under test: a half-space z > 0, initially at zero temperature rise,
absorbs the surface flux F cos(q x) from time 0 onward. Its surface rise is
    A(t) cos(q x),   A(t) = F / (k q) * erf(q sqrt(D t)).
k: conductivity, C: heat capacity per volume, D = k / C: diffusivity,
q = 2 pi / period. A uniform flux F0 >= F carries the modulation F.
The example uses W, cm, K, s internally. Material values are rough.
"""
import numpy as np
import sympy as sp
from scipy.constants import sigma as stefan_boltzmann
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import erf, erfc, erfcx, erfinv

# ---------- example: flash annealing of preheated silicon ----------
k = 0.25                 # W/(cm K), rough value for hot silicon
C = 2.2                  # J/(cm^3 K), rough value for hot silicon
D = k / C                # cm^2/s
pulse = 1.0e-3           # s
F0 = 1.0e4               # W/cm^2, mean absorbed flux
F = 0.1 * F0             # W/cm^2, modulation amplitude
T_start = 1000.0         # K
thickness = 775e-4       # cm
T_ref = 1240.0           # K, temperature at which k(T) equals k
k_exponent = 0.8         # k(T) = k (T / T_ref)^(-k_exponent), rough
absorption_depth = 0.5e-4   # cm, rough for visible light in hot silicon
oxide_thickness = 0.3e-4    # cm
k_oxide = 0.02              # W/(cm K), rough
periods = np.array([10.0, 100.0, 1000.0, 10000.0]) * 1e-4   # cm
wavenumbers = 2 * np.pi / periods


def ripple_formula(q, t):
    return F / (k * q) * erf(q * np.sqrt(D * t))


# ---------- test: two-dimensional heat flow, k = D = F = t = 1 ----------
def field_formula(q, z, t):
    a, u = z / (2 * np.sqrt(t)), q * np.sqrt(t)
    return (np.exp(-q * z) * erfc(a - u)
            - np.exp(q * z) * erfc(a + u)) / (2 * q)


def field_2d(q, nx=32, h=0.04, depth=7.0, steps=400):
    """Implicit heat flow over half a period, insulated sides and bottom."""
    nz = int(round(depth / h)) + 1
    z = h * np.arange(nz)
    dx = np.pi / q / nx
    x = (np.arange(nx) + 0.5) * dx
    main_x = -2 * np.ones(nx)
    main_x[[0, -1]] = -1
    lap_x = diags([np.ones(nx - 1), main_x, np.ones(nx - 1)],
                  [-1, 0, 1]) / dx**2
    lower, upper = np.ones(nz - 1), np.ones(nz - 1)
    upper[0] = 2
    lower[-1] = 2
    lap_z = diags([lower, -2 * np.ones(nz), upper], [-1, 0, 1]) / h**2
    lap = kron(lap_x, identity(nz)) + kron(identity(nx), lap_z)
    source = np.zeros((nx, nz))
    source[:, 0] = 2 * np.cos(q * x) / h
    dt = 1.0 / steps
    solver = splu((identity(nx * nz) - dt * lap).tocsc())
    temp = np.zeros(nx * nz)
    for _ in range(steps):
        temp = solver.solve(temp + dt * source.ravel())
    return x, z, temp.reshape(nx, nz)


worst_2d = 0.0
for q_test in (0.3, 1.0, 3.0):
    x, z, computed = field_2d(q_test)
    predicted = np.outer(np.cos(q_test * x), field_formula(q_test, z, 1.0))
    surface_ripple = erf(q_test) / q_test
    error = np.max(np.abs(computed - predicted)) / surface_ripple
    worst_2d = max(worst_2d, error)
# grid error is of order (q h)^2 / 8 plus the first-order time error
assert worst_2d < 5e-3, worst_2d

# ---------- test: heat equation and flux condition by differentiation ----
zs, ts, qs, Ds = sp.symbols("z t q D", positive=True)
arg, us = zs / (2 * sp.sqrt(Ds * ts)), qs * sp.sqrt(Ds * ts)
g = (sp.exp(-qs * zs) * sp.erfc(arg - us)
     - sp.exp(qs * zs) * sp.erfc(arg + us)) / (2 * qs)
heat_residual = sp.diff(g, ts) - Ds * (sp.diff(g, zs, 2) - qs**2 * g)
surface_flux = -sp.diff(g, zs)
for values in ((0.7, 0.4, 1.3, 0.9), (0.2, 1.5, 0.6, 2.1)):
    point = {s: sp.Rational(str(v))
             for s, v in zip((zs, ts, qs, Ds), values)}
    assert abs(sp.N(heat_residual.subs(point), 30)) < 1e-20
    at_surface = dict(point)
    at_surface[zs] = 0
    assert abs(sp.N(surface_flux.subs(at_surface), 30) - 1) < 1e-20

# ---------- quadrature over heat pulses of age s = w^2 ----------
nodes, weights = np.polynomial.legendre.leggauss(240)
nodes, weights = (nodes + 1) / 2, weights / 2


def pulse_ages(t):
    """Nodes w = sqrt(age), crowded toward zero age, and their weights."""
    return np.sqrt(t) * nodes**3, np.sqrt(t) * 3 * nodes**2 * weights


def ripple_by_pulses(q, t, flux=lambda time: F + 0 * time):
    w, dw = pulse_ages(t)
    kernel = 2 / (C * np.sqrt(np.pi * D)) * np.exp(-D * q**2 * w**2)
    return np.sum(dw * kernel * flux(t - w**2))


# lateral spreading of a cosine, by direct Gaussian averaging
y = np.linspace(-12, 12, 4001)
spread = np.exp(-y**2 / (4 * 0.6)) / np.sqrt(4 * np.pi * 0.6)
averaged = np.sum(np.cos(1.4 * (0.3 - y)) * spread) * (y[1] - y[0])
assert abs(averaged - np.exp(-0.6 * 1.4**2) * np.cos(1.4 * 0.3)) < 1e-10

for q in wavenumbers:
    assert abs(ripple_by_pulses(q, pulse) / ripple_formula(q, pulse) - 1) < 1e-8

diffusion_length = np.sqrt(D * pulse)
coarse_limit = 2 * F * np.sqrt(D * pulse / np.pi) / k
u = 0.2
ratio = ripple_by_pulses(u / diffusion_length, pulse) / coarse_limit
assert abs(ratio - (1 - u**2 / 3 + u**4 / 10)) < 2e-6
u = 3.0
q = u / diffusion_length
deficit = 1 - ripple_by_pulses(q, pulse) * k * q / F
assert 0 < deficit < np.exp(-u**2) / (u * np.sqrt(np.pi))

crossover = 4 * np.sqrt(np.pi) * diffusion_length
q_cross = 2 * np.pi / crossover
at_cross = ripple_by_pulses(q_cross, pulse)
assert abs(F / (k * q_cross) / coarse_limit - 1) < 1e-12
fine_share = ripple_by_pulses(2 * q_cross, pulse) * k * 2 * q_cross / F
coarse_share = ripple_by_pulses(q_cross / 2, pulse) / coarse_limit
assert fine_share > 0.98 and coarse_share > 0.93


# ---------- neglected effect: conductivity depending on temperature ------
def wafer_run(exponent, steps=400):
    """Nonlinear mean heating, with small ripples linearised about it."""
    grid = np.linspace(0, 1, 141)
    z = thickness * np.sinh(6 * grid) / np.sinh(6)
    gap = np.diff(z)
    n = len(z)
    volume = np.zeros(n)
    volume[:-1] += gap / 2
    volume[1:] += gap / 2
    exchange = np.zeros((n, n))
    i = np.arange(n - 1)
    exchange[i, i + 1] += 1 / gap
    exchange[i + 1, i] += 1 / gap
    exchange[i, i] -= 1 / gap
    exchange[i + 1, i + 1] -= 1 / gap
    surface = np.zeros(n)
    surface[0] = 1
    temp = np.full(n, T_start)
    waves = np.zeros((len(wavenumbers), n))
    times = pulse * np.linspace(0, 1, steps + 1)**2
    for dt in np.diff(times):
        storage = C * volume / dt
        new = temp.copy()
        for _ in range(4):
            cond = k * (new / T_ref)**(-exponent)
            heat_potential = cond * new / (1 - exponent)
            residual = (storage * (new - temp)
                        - exchange @ heat_potential - F0 * surface)
            new -= np.linalg.solve(np.diag(storage) - exchange * cond,
                                   residual)
        temp = new
        cond = k * (temp / T_ref)**(-exponent)
        for j, q in enumerate(wavenumbers):
            matrix = (np.diag(storage + q**2 * cond * volume)
                      - exchange * cond)
            waves[j] = np.linalg.solve(matrix, storage * waves[j]
                                       + F * surface)
    return temp[0] - T_start, waves[:, 0]


mean_rise = 2 * F0 * np.sqrt(D * pulse / np.pi) / k
ripples = ripple_formula(wavenumbers, pulse)
mean_const, ripples_const = wafer_run(0.0)
# first-order time stepping and the graded grid limit the agreement
assert abs(mean_const / mean_rise - 1) < 5e-3
assert np.max(np.abs(ripples_const / ripples - 1)) < 5e-3
mean_variable, ripples_variable = wafer_run(k_exponent)
change_k = 100 * (ripples_variable / ripples_const - 1)


# ---------- neglected effect: light absorbed over a finite depth ---------
def ripple_with_depth(q, depth):
    w, dw = pulse_ages(pulse)
    kernel = np.exp(-D * q**2 * w**2) * erfcx(np.sqrt(D) * w / depth) / depth
    return F / C * np.sum(dw * 2 * w * kernel)


ripples_depth = np.array([ripple_with_depth(q, absorption_depth)
                          for q in wavenumbers])
for j in (0, 1):
    settled = F / (k * wavenumbers[j]
                   * (1 + wavenumbers[j] * absorption_depth))
    assert abs(ripples_depth[j] / settled - 1) < 1e-5
change_depth = 100 * (ripples_depth / ripples - 1)


# ---------- neglected effect: half-sine pulse of the same fluence --------
def half_sine(time):
    return F * np.pi / 2 * np.sin(np.pi * time / pulse)


sample_times = pulse * np.linspace(0.01, 1, 500)
ripples_sine = np.array([max(ripple_by_pulses(q, t, half_sine)
                             for t in sample_times) for q in wavenumbers])
change_sine = 100 * (ripples_sine / ripples - 1)
# a fine pattern follows the instantaneous flux
assert abs(ripples_sine[0] / ripples[0] / (np.pi / 2) - 1) < 0.01

# ---------- neglected effects: radiation, back face, oxide ----------
T_end = T_start + mean_rise
sigma_cm = stefan_boltzmann * 1e-4
radiation_share = 100 * sigma_cm * T_end**4 / F0
radiation_ripple = 100 * 4 * sigma_cm * T_end**3 * ripples[-1] / F
w, dw = pulse_ages(pulse)
back_face = np.sum(dw * 4 / (C * np.sqrt(np.pi * D))
                   * np.exp(-thickness**2 / (D * w**2))) * F / coarse_limit
oxide_step = F0 * oxide_thickness / k_oxide

# ---------- printed numbers ----------
print(f"Conductivity k = {k:.2f} W/(cm K)")
print(f"Heat capacity C = {C:.1f} J/(cm^3 K)")
print(f"Diffusivity D = {D:.4f} cm^2/s")
print(f"Pulse length = {pulse * 1e3:.1f} ms")
print(f"Mean absorbed flux F0 = {F0 / 1e3:.1f} kW/cm^2")
print(f"Flux modulation F = {F / 1e3:.1f} kW/cm^2")
print(f"Start temperature = {T_start:.0f} K")
print(f"Diffusion length sqrt(D t) = {diffusion_length * 1e4:.1f} um")
print(f"Mean surface rise = {mean_rise:.1f} K")
print(f"Mean surface temperature at end = {T_end:.0f} K")
print(f"Coarse-pattern limit of ripple = {coarse_limit:.2f} K")
print(f"Crossover period = {crossover * 1e4:.0f} um")
print(f"Ripple at crossover / either limit = {at_cross / coarse_limit:.3f}")
print(f"Half crossover period: ripple/fine limit = {fine_share:.3f}")
print(f"Twice crossover period: ripple/coarse limit = {coarse_share:.3f}")
print("Period um | u | erf(u) | F/(kq) K | ripple K | % of mean rise")
for p, q, a in zip(periods, wavenumbers, ripples):
    u = q * diffusion_length
    print(f"{p * 1e4:.0f} | {u:.4f} | {erf(u):.4f} | {F / (k * q):.3f}"
          f" | {a:.3f} | {100 * a / mean_rise:.3f}")
print("Period um | time to 90% of F/(kq), ms")
for p, q in zip(periods, wavenumbers):
    print(f"{p * 1e4:.0f} | {1e3 * (erfinv(0.9) / q)**2 / D:.3g}")
print(f"Back-face diffusion time L^2/D = {1e3 * thickness**2 / D:.0f} ms")
print(f"k(T) exponent = {k_exponent:.1f}, reference = {T_ref:.0f} K")
print(f"Mean rise with k(T) = {mean_variable:.1f} K")
print(f"Absorption depth = {absorption_depth * 1e4:.1f} um")
print("Ripple change in %: period um | k(T) | depth | half-sine peak")
for p, a, b, c in zip(periods, change_k, change_depth, change_sine):
    print(f"{p * 1e4:.0f} | {a:+.1f} | {b:+.2f} | {c:+.1f}")
print(f"Black-body loss / mean flux = {radiation_share:.2f} %")
print(f"Radiation effect on 10 mm ripple, at most {radiation_ripple:.2f} %")
print(f"Wafer thickness = {thickness * 1e4:.0f} um")
print(f"Back-face effect, relative = {back_face:.1e}")
print(f"Oxide: {oxide_thickness * 1e4:.1f} um, k = {k_oxide:.2f} W/(cm K)")
print(f"Step across oxide under absorber = {oxide_step:.1f} K")
print(f"Largest 2D field error / surface ripple = {worst_2d:.1e}")
print("PASS")
```

It prints:

```
Conductivity k = 0.25 W/(cm K)
Heat capacity C = 2.2 J/(cm^3 K)
Diffusivity D = 0.1136 cm^2/s
Pulse length = 1.0 ms
Mean absorbed flux F0 = 10.0 kW/cm^2
Flux modulation F = 1.0 kW/cm^2
Start temperature = 1000 K
Diffusion length sqrt(D t) = 106.6 um
Mean surface rise = 481.1 K
Mean surface temperature at end = 1481 K
Coarse-pattern limit of ripple = 48.11 K
Crossover period = 756 um
Ripple at crossover / either limit = 0.790
Half crossover period: ripple/fine limit = 0.988
Twice crossover period: ripple/coarse limit = 0.938
Period um | u | erf(u) | F/(kq) K | ripple K | % of mean rise
10 | 66.9790 | 1.0000 | 0.637 | 0.637 | 0.132
100 | 6.6979 | 1.0000 | 6.366 | 6.366 | 1.323
1000 | 0.6698 | 0.6565 | 63.662 | 41.793 | 8.686
10000 | 0.0670 | 0.0755 | 636.620 | 48.042 | 9.985
Period um | time to 90% of F/(kq), ms
10 | 0.000302
100 | 0.0302
1000 | 3.02
10000 | 302
Back-face diffusion time L^2/D = 53 ms
k(T) exponent = 0.8, reference = 1240 K
Mean rise with k(T) = 487.9 K
Absorption depth = 0.5 um
Ripple change in %: period um | k(T) | depth | half-sine peak
10 | +15.7 | -23.91 | +57.1
100 | +15.5 | -3.05 | +56.9
1000 | +11.2 | -0.48 | +11.5
10000 | +11.0 | -0.42 | +5.5
Black-body loss / mean flux = 0.27 %
Radiation effect on 10 mm ripple, at most 0.35 %
Wafer thickness = 775 um
Back-face effect, relative = 2.0e-25
Oxide: 0.3 um, k = 0.02 W/(cm K)
Step across oxide under absorber = 15.0 K
Largest 2D field error / surface ripple = 1.4e-03
PASS
```
